# Two Decay Lengths of Debye Screening in a Paraelectric with Gradient Energy: test program

```python
# RESULT UNDER TEST
# A paraelectric with gradient energy and mobile electrons has two real
# longitudinal decay rates k1 < k2. Their squares K solve
#   g*eb*K^2 - (1 + a*eb + g*q)*K + a*q = 0.
# For g -> 0 the long length becomes sqrt(es/q), es = eb + 1/a.
# a: Landau coefficient, g: gradient coefficient, b: quartic coefficient,
# eb: background permittivity, es: static permittivity,
# q: linear screening coefficient n*e^2/(kT), n: electron density.
# Numerical units: nm, volt, elementary charge. Hence
# a [V nm/e], g [V nm^3/e], eb [e/(V nm)], q [e/(V nm^3)].
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from sympy.calculus.euler import euler_equations


def check_linearization():
    """Vary the full functional, linearize it, and find its determinant."""
    x, s, u, v = sp.symbols("x s u v")
    a, g, b, eb, n, e, kt, k = sp.symbols("a g b eb n e kt k", positive=True)
    pol = sp.Function("P")(x)
    phi = sp.Function("phi")(x)
    density = (a*pol**2/2 + b*pol**4/4 + g*pol.diff(x)**2/2
               + pol*phi.diff(x) - eb*phi.diff(x)**2/2
               + e*n*phi - n*kt*sp.exp(e*phi/kt))
    wave = sp.exp(-k*x)
    rows = []
    for equation in euler_equations(density, [pol, phi], [x]):
        expr = equation.lhs - equation.rhs
        expr = expr.subs({pol: s*u*wave, phi: s*v*wave}).doit()
        linear = sp.expand(sp.simplify(expr.diff(s).subs(s, 0)/wave))
        rows.append([linear.diff(u), linear.diff(v)])
    determinant = sp.Matrix(rows).det()
    q = n*e**2/kt
    quartic = g*eb*k**4 - (1 + a*eb + g*q)*k**2 + a*q
    assert sp.simplify(determinant + quartic) == 0


def rates_formula(a, g, eb, q):
    total = 1 + a*eb + g*q
    root = np.sqrt(total**2 - 4*a*eb*g*q)
    return np.sqrt(np.array([2*a*q/(total + root),
                             (total + root)/(2*g*eb)]))


def amplitudes_formula(a, g, eb, q, blocked):
    """Potential amplitudes for unit surface potential."""
    k = rates_formula(a, g, eb, q)
    weight = q - eb*k**2
    if blocked:
        weight = weight/k
    first = weight[1]/(weight[1] - weight[0])
    return np.array([first, 1 - first])


def modes_from_equations(a, g, eb, q):
    """Decaying eigenmodes of the state (P, P', phi, phi')."""
    matrix = np.array([[0, 1, 0, 0], [a/g, 0, 0, 1/g],
                       [0, 0, 0, 1], [0, 1/eb, q/eb, 0]])
    values, vectors = np.linalg.eig(matrix)
    assert np.max(np.abs(np.imag(values))) < 1e-8*np.max(np.abs(values))
    values, vectors = np.real(values), np.real(vectors)
    chosen = np.where(values < 0)[0]
    assert len(chosen) == 2
    chosen = chosen[np.argsort(-values[chosen])]
    return -values[chosen], vectors[:, chosen]


def amplitudes_from_equations(a, g, eb, q, blocked):
    _, vectors = modes_from_equations(a, g, eb, q)
    surface_row = 0 if blocked else 1
    system = np.array([vectors[2], vectors[surface_row]])
    return vectors[2]*np.linalg.solve(system, [1.0, 0.0])


def check_rates_and_limits():
    rng = np.random.default_rng(4)
    for _ in range(300):
        a, g, eb, q = 10**rng.uniform(-1.5, 1.5, 4)
        direct, _ = modes_from_equations(a, g, eb, q)
        assert np.allclose(direct, rates_formula(a, g, eb, q), rtol=1e-6)
        assert direct[0]**2 < min(q/eb, a/g)
        assert direct[1]**2 > max(q/eb, a/g)
        for blocked in (False, True):
            c = amplitudes_from_equations(a, g, eb, q, blocked)
            d = amplitudes_formula(a, g, eb, q, blocked)
            assert np.allclose(c, d, rtol=1e-5, atol=1e-7)

    a, eb, q, g = 0.7, 0.6, 1.3, 1e-4
    es = eb + 1/a
    k, vectors = modes_from_equations(a, g, eb, q)
    slope = (1/k[0]**2 - es/q)/g
    assert abs(slope*a**2*es - 1) < 2e-3
    assert abs(1/k[1]/np.sqrt(g*eb/(a*es)) - 1) < 2e-3
    pol, dphi = vectors[0, 1], vectors[3, 1]
    displacement_ratio = (pol - eb*dphi)/pol
    assert abs(displacement_ratio/(-g*q/(a*es)) - 1) < 2e-3
    free = amplitudes_from_equations(a, g, eb, q, False)
    blocked = amplitudes_from_equations(a, g, eb, q, True)
    assert abs(free[1]/free[0]/(g*q/(a*es)**2) - 1) < 2e-3
    expected = np.sqrt(g*q/(a*eb))/(a*es)
    assert abs(blocked[1]/blocked[0]/expected - 1) < 2e-3

    # Uniform approach of the potential to the Debye exponential.
    x = np.concatenate(([0], np.geomspace(1e-5, 15, 5000)))
    for is_blocked, low, high in ((False, 90, 110), (True, 8, 11)):
        errors = []
        for small_g in (1e-3, 1e-5):
            k, _ = modes_from_equations(a, small_g, eb, q)
            c = amplitudes_from_equations(a, small_g, eb, q, is_blocked)
            potential = np.exp(-np.outer(x, k)) @ c
            errors.append(np.max(np.abs(potential - np.exp(-x*np.sqrt(q/es)))))
        assert low < errors[0]/errors[1] < high

    # The gradient factor survives at the Curie point.
    near_a, order_one_g = 1e-6, 0.8
    k, _ = modes_from_equations(near_a, order_one_g, eb, q)
    assert abs(near_a*q/k[0]**2/(1 + order_one_g*q) - 1) < 1e-5


def solve_full_problem(a, g, b, eb, n, kt, phi0, length, blocked):
    """Nonlinear half-space problem; all fields are divided by phi0."""
    def equations(x, y):
        carriers = n*np.expm1(phi0*y[2]/kt)/phi0
        return np.vstack((y[1],
                          (a*y[0] + b*phi0**2*y[0]**3 + y[3])/g,
                          y[3], (y[1] + carriers)/eb))

    def boundaries(left, right):
        surface = left[0] if blocked else left[1]
        return np.array([left[2] - 1, surface, right[2], right[0]])

    x = np.concatenate((np.linspace(0, 3, 121),
                        np.linspace(3, 12*length, 1250)[1:]))
    guess = np.exp(-x/length)
    start = np.vstack((guess/(a*length), -guess/(a*length**2),
                       guess, -guess/length))
    answer = solve_bvp(equations, boundaries, x, start,
                       tol=1e-6, max_nodes=20000)
    assert answer.status == 0, answer.message
    return answer.sol


def degeneracy_factor(density_m3, mass_ratio, temperature):
    """Ratio of Fermi-Dirac to classical linear screening coefficients."""
    mass = mass_ratio*const.m_e
    nc = 2*(mass*const.k*temperature/(2*np.pi*const.hbar**2))**1.5
    filling = density_m3/nc

    def integral(z, power):
        return quad(lambda s: s**power*z*np.exp(-s*s)
                    / (1 + z*np.exp(-s*s)), 0, 9)[0]

    def density(z):
        return 4/np.sqrt(np.pi)*integral(z, 2)

    z = brentq(lambda t: density(t) - filling, 0.5*filling, 5*filling)
    return 2/np.sqrt(np.pi)*integral(z, 0)/filling


check_linearization()
check_rates_and_limits()

# Rough model inputs in the regime of doped titanate perovskites.
temperature, curie_temperature, curie_constant = 450.0, 380.0, 1.5e5
background_ratio, density_cm3 = 7.0, 1e19
gradient_si, quartic_si = 5e-10, 1e9
phi0, lattice_nm = 0.005, 0.4
mass_light, mass_heavy = 2.0, 8.0
breakdown_mv_cm = 0.1

charge = const.e
eps0 = const.epsilon_0*1e-9/charge
eb = background_ratio*eps0
g = gradient_si*charge*1e27
b = quartic_si*charge**3*1e45


def landau(temp):
    return (temp - curie_temperature)/(eps0*curie_constant)


def screening(density, temp):
    return density*1e-21/(const.k*temp/charge)


a = landau(temperature)
q = screening(density_cm3, temperature)
kt = const.k*temperature/charge
n = density_cm3*1e-21
es = eb + 1/a
k = rates_formula(a, g, eb, q)
lengths = 1/k
debye = np.sqrt(es/q)
free = amplitudes_formula(a, g, eb, q, False)
blocked = amplitudes_formula(a, g, eb, q, True)

# Linear profiles against independent boundary-value solutions.
x = np.concatenate((np.linspace(0, 3, 601),
                    np.linspace(3, 8*lengths[0], 1500)))
linear_free = None
for is_blocked, amplitudes in ((False, free), (True, blocked)):
    solution = solve_full_problem(a, g, b, eb, n, kt, 1e-7,
                                  lengths[0], is_blocked)
    numerical = solution(x)
    potential = np.exp(-np.outer(x, k)) @ amplitudes
    assert np.max(np.abs(numerical[2] - potential)) < 1e-4
    pol_modes = amplitudes*(q - eb*k**2)/k
    polarization = np.exp(-np.outer(x, k)) @ pol_modes
    scale = np.max(np.abs(polarization))
    assert np.max(np.abs(numerical[0] - polarization)) < 2e-3*scale
    if not is_blocked:
        linear_free = numerical[2]

deviations = []
for amplitude in (phi0, phi0/2):
    solution = solve_full_problem(a, g, b, eb, n, kt, amplitude,
                                  lengths[0], False)
    deviations.append(np.max(np.abs(solution(x)[2] - linear_free)))
# The leading carrier error is linear in the surface potential.
assert abs(deviations[0]/deviations[1] - 2) < 0.15

surface_p = phi0*np.sum(free*(q - eb*k**2)/k)
field_free = 10*phi0*np.sum(free*k)
field_blocked = 10*phi0*np.sum(blocked*k)
p_unit = charge*1e18*100
quantum = [const.hbar**2/(12*mass_light*const.m_e*const.k*temperature
                          * (length*1e-9)**2) for length in lengths]

print(f"Temperature: {temperature:.0f} K")
print(f"Curie-Weiss temperature: {curie_temperature:.0f} K")
print(f"Curie constant: {curie_constant:.2e} K")
print(f"Electron density: {density_cm3:.1e} cm^-3")
print(f"Background relative permittivity: {background_ratio:.1f}")
print(f"Static relative permittivity: {es/eps0:.1f}")
print(f"Landau coefficient a: {a*1e-9/charge:.4e} V m/C")
print(f"Gradient coefficient g: {gradient_si:.2e} V m^3/C")
print(f"Quartic magnitude b: {quartic_si:.2e} V m^5/C^3")
print(f"Screening coefficient q: {q*charge*1e27:.4e} F/m^3")
print(f"Dimensionless a*eb: {a*eb:.5f}")
print(f"Dimensionless g*q: {g*q:.5f}")
print(f"Bare correlation length sqrt(g/a): {np.sqrt(g/a):.3f} nm")
print(f"Debye length, background only: {np.sqrt(eb/q):.3f} nm")
print(f"Debye length, full static: {debye:.3f} nm")
print(f"Long decay length L1: {lengths[0]:.3f} nm")
print(f"Small-g estimate of L1: {np.sqrt(debye**2+g/(a*a*es)):.3f} nm")
print(f"Short decay length L2: {lengths[1]:.4f} nm")
print(f"L1 excess over Debye: {100*(lengths[0]/debye-1):.3f} %")
print(f"Surface potential: {1000*phi0:.2f} mV")
print(f"Thermal voltage kT/e: {1000*kt:.2f} mV")
print(f"Free surface, short-mode share: {100*free[1]:.4f} %")
print(f"Blocked surface, short-mode share: {100*blocked[1]:.2f} %")
print(f"Free surface polarization: {surface_p*p_unit:.4f} uC/cm2")
print(f"Free surface field: {field_free:.5f} MV/cm")
print(f"Blocked surface field: {field_blocked:.4f} MV/cm")

for factor in (1e-1, 1e-2, 1e-4):
    long_length = 1/rates_formula(a, factor*g, eb, q)[0]
    share = amplitudes_formula(a, factor*g, eb, q, True)[1]
    print(f"g times {factor:.0e}: L1 {long_length:.4f} nm, "
          f"blocked share {100*share:.2f} %")
for density in (1e18, 1e20):
    other_q = screening(density, temperature)
    other = 1/rates_formula(a, g, eb, other_q)
    print(f"n {density:.0e} cm^-3: Debye {np.sqrt(es/other_q):.3f}, "
          f"L1 {other[0]:.3f}, L2 {other[1]:.4f} nm")
cold = 400.0
cold_a, cold_q = landau(cold), screening(density_cm3, cold)
cold_lengths = 1/rates_formula(cold_a, g, eb, cold_q)
cold_debye = np.sqrt((eb + 1/cold_a)/cold_q)
print(f"At {cold:.0f} K: Debye {cold_debye:.3f}, L1 {cold_lengths[0]:.3f}, "
      f"L2 {cold_lengths[1]:.4f} nm")

print(f"Carrier nonlinearity e*phi0/kT: {phi0/kt:.4f}")
print(f"Lattice nonlinearity b*P^2/a: {b*surface_p**2/a:.2e}")
print(f"Nonlinear profile error / phi0: {100*deviations[0]:.3f} %")
print(f"Same error at half potential: {100*deviations[1]:.3f} %")
for density in (density_cm3, 1e20):
    for mass in (mass_light, mass_heavy):
        factor = degeneracy_factor(density*1e6, mass, temperature)
        print(f"Degenerate/classical q, n {density:.0e} cm^-3, "
              f"mass {mass:.0f} m_e: {factor:.4f}")
print(f"Quantum correction for L1, mass {mass_light:.0f} m_e: "
      f"{quantum[0]:.2e}")
print(f"Quantum correction for L2, mass {mass_light:.0f} m_e: "
      f"{quantum[1]:.2f}")
print(f"Electrons in a Debye sphere: {n*4*np.pi*debye**3/3:.0f}")
print(f"Rough lattice spacing: {lattice_nm:.2f} nm")
print(f"L2 / lattice spacing: {lengths[1]/lattice_nm:.3f}")
print(f"(lattice spacing / L1)^2: {(lattice_nm/lengths[0])**2:.2e}")
print(f"Rough breakdown scale: {breakdown_mv_cm:.2f} MV/cm")
print(f"Free field / breakdown scale: {field_free/breakdown_mv_cm:.4f}")
print(f"Blocked field / breakdown scale: {field_blocked/breakdown_mv_cm:.2f}")
print("done: every assertion held")
```

Running it gives:

```
Temperature: 450 K
Curie-Weiss temperature: 380 K
Curie constant: 1.50e+05 K
Electron density: 1.0e+19 cm^-3
Background relative permittivity: 7.0
Static relative permittivity: 2149.9
Landau coefficient a: 5.2706e+07 V m/C
Gradient coefficient g: 5.00e-10 V m^3/C
Quartic magnitude b: 1.00e+09 V m^5/C^3
Screening coefficient q: 4.1317e+07 F/m^3
Dimensionless a*eb: 0.00327
Dimensionless g*q: 0.02066
Bare correlation length sqrt(g/a): 3.080 nm
Debye length, background only: 1.225 nm
Debye length, full static: 21.464 nm
Long decay length L1: 21.683 nm
Small-g estimate of L1: 21.683 nm
Short decay length L2: 0.1740 nm
L1 excess over Debye: 1.021 %
Surface potential: 5.00 mV
Thermal voltage kT/e: 38.78 mV
Free surface, short-mode share: 2.0114 %
Blocked surface, short-mode share: 71.90 %
Free surface polarization: 0.4340 uC/cm2
Free surface field: 0.00804 MV/cm
Blocked surface field: 0.2073 MV/cm
g times 1e-01: L1 21.4863 nm, blocked share 44.27 %
g times 1e-02: L1 21.4665 nm, blocked share 20.05 %
g times 1e-04: L1 21.4643 nm, blocked share 2.45 %
n 1e+18 cm^-3: Debye 67.876, L1 67.946, L2 0.1756 nm
n 1e+20 cm^-3: Debye 6.788, L1 7.452, L2 0.1601 nm
At 400 K: Debye 37.815, L1 38.252, L2 0.1740 nm
Carrier nonlinearity e*phi0/kT: 0.1289
Lattice nonlinearity b*P^2/a: 3.57e-04
Nonlinear profile error / phi0: 0.547 %
Same error at half potential: 0.271 %
Degenerate/classical q, n 1e+19 cm^-3, mass 2 m_e: 0.9737
Degenerate/classical q, n 1e+19 cm^-3, mass 8 m_e: 0.9966
Degenerate/classical q, n 1e+20 cm^-3, mass 2 m_e: 0.7902
Degenerate/classical q, n 1e+20 cm^-3, mass 8 m_e: 0.9673
Quantum correction for L1, mass 2 m_e: 1.74e-04
Quantum correction for L2, mass 2 m_e: 2.71
Electrons in a Debye sphere: 414
Rough lattice spacing: 0.40 nm
L2 / lattice spacing: 0.435
(lattice spacing / L1)^2: 3.40e-04
Rough breakdown scale: 0.10 MV/cm
Free field / breakdown scale: 0.0804
Blocked field / breakdown scale: 2.07
done: every assertion held
```
